Threshold Shift from a Sheet of Trapped Electrons under a Gate

PROBLEM

A normally-off gallium nitride transistor has a gate metal, 20 nm of aluminium oxide, and a GaN channel directly under the oxide. The relative permittivity of the oxide is 9. Electrons are trapped at the oxide/GaN interface with a density of 1.0 × 10¹² cm⁻².

(a) By how much, and in which direction, does the trapped charge move the threshold voltage?

(b) The gate is held at 4 V. What share of the channel electrons is lost because of the traps?

(c) The gate is then held at 0 V at 300 K. The traps lie 0.60 eV below the conduction band of GaN and have a capture cross-section of 1.0 × 10⁻¹⁵ cm². How much trapped charge remains after 1 ms, expressed as a threshold shift?

The threshold voltage is the gate voltage, measured from the source, at which the channel holds 1.0 × 10¹⁰ electrons per cm². The drain voltage is small. A shift is the value with traps minus the value without. For (b), take 200 nm of GaN with relative permittivity 10, a barrier of 1.0 V between the gate Fermi level and the GaN conduction band, and a Fermi level 1.0 eV below the conduction band at the back of the GaN; the threshold without traps is then about 0.98 V. The electron mass in GaN is 0.20 free-electron masses.

HINTS

1. Compare the two devices at the same channel density, not at the same gate voltage. What is then equal in both?

2. Apply Gauss's law to a thin box around the trap sheet. On which side of the sheet does the field change?

3. A voltage is a field integrated over a distance. Over which distance does the extra field extend?

4. For (b), a device with traps at gate voltage V behaves like one without traps at a lower gate voltage.

5. For (c), the emission rate follows from the capture rate, because the two processes balance in equilibrium.

SOLUTION

(a) The shift

Let x run from the gate (x = 0) into the semiconductor, with the sheet at x = d. Let φ be the electrostatic potential and F = −dφ/dx the field, positive when it points from gate to channel. The trapped density N is taken as uniform and fixed while the threshold is measured, and all quantities depend on x alone.

First consider the semiconductor, x > d. Its potential is fixed far behind the channel, and its electrons are in equilibrium with the source. A higher potential at the interface raises the potential throughout the layer and with it the electron density. Each channel density therefore belongs to one interface potential and to one field Fₛ just inside the semiconductor. Two devices with equal channel density have the same φ(d) and the same Fₛ, whether or not traps are present.

Now apply Gauss's law to a thin box around the interface. The displacement leaving the box on the semiconductor side, minus that entering on the oxide side, equals the enclosed charge per area. With ε the permittivity of the oxide, εₛ that of GaN and q the positive elementary charge, the trapped electrons contribute −qN:

εₛFₛ − εF = −qN

Solving for the oxide field gives

with traps: F = (εₛFₛ + qN)/ε
without traps: F₀ = εₛFₛ/ε

The common term cancels in the difference:

ΔF = F − F₀ = qN/ε

The extra field lies between gate and sheet and points from the gate to the trapped electrons. Its field lines start on extra positive charge in the gate.

The potential drop across the oxide is φ(0) − φ(d), the integral of F from 0 to d. Since φ(d) is the same in both devices, φ(0) must be higher by ΔF·d in the device with traps. The gate voltage and φ(0) differ by a constant set by the gate metal, so

ΔV = ΔF·d = qNd/ε

The sign is positive: the gate must supply extra positive charge before the channel reaches the same density. The GaN permittivity has cancelled. Other fixed charges in the oxide would cancel too, provided they are the same in both devices.

For the numbers, N = 10¹⁶ m⁻² and d = 2.0 × 10⁻⁸ m in SI units:

ΔF = (1.602 × 10⁻¹⁹ C × 10¹⁶ m⁻²)/(9 × 8.854 × 10⁻¹² F/m) = 2.01 × 10⁷ V/m

ΔV = 2.01 × 10⁷ V/m × 2.0 × 10⁻⁸ m = +0.40 V

In the form ΔV = qN/C, with C = ε/d the capacitance per area between gate and sheet, the same result is 0.1602 µC/cm² divided by 0.3984 µF/cm².

A numerical solution of Poisson's equation with mobile channel electrons tests this. It takes 200 nm of GaN with relative permittivity 10, a gate barrier of 1.0 V, and a Fermi level 1.0 eV below the conduction band at the back. The threshold moves from 0.975 V without traps to 1.377 V with them, a shift of 0.402 V. At a channel density of 10¹² cm⁻² the shift is again 0.402 V, so the whole curve of channel density against gate voltage moves rigidly between these densities. With the sheet in the middle of the oxide, at 10 nm, the shift is 0.201 V. The distance that counts is the one from the gate. A sheet touching the gate would give no shift, because its field would end on the gate at once.

The same answer from point charges

The formula can also be reached from individual trapped electrons. Take an empty channel and a uniform permittivity ε behind the metal, with no back electrode. The gate acts on one electron at depth d like an image charge +q at depth −d. Consider a plane at a distance s beyond the sheet, and let r be the lateral distance from the electron. With A = s and B = s + 2d, its potential on that plane is

u(r) = −(q/4πε) [1/√(r² + A²) − 1/√(r² + B²)]

Adding the contributions of N electrons per area, in rings of area 2πr dr, gives the mean potential

⟨φ⟩ = −(qN/2ε) ∫₀^∞ [r/√(r² + A²) − r/√(r² + B²)] dr
= −(qN/2ε) [√(r² + A²) − √(r² + B²)]₀^∞

The difference of roots vanishes at large r and equals A − B = −2d at r = 0. The bracket is therefore 0 − (−2d) = 2d, and

⟨φ⟩ = −qNd/ε

The depth s has dropped out: every plane beyond the sheet is lowered by the same amount, and raising the gate by qNd/ε restores it.

When the sheet lies behind the channel

The derivation used the fact that the semiconductor fields agree at equal channel density. This fails if the traps lie behind the channel, for instance in the buffer. Take a thin channel at depth c, traps at d > c, an electrode at depth L > d, and one permittivity ε. Equal channel density now fixes the potential at c, and the electrode fixes it at L. Let a be the extra field between channel and sheet. Beyond the sheet the extra field is a − qN/ε, and the extra potential drop from c to L must vanish:

a(d − c) + (a − qN/ε)(L − d) = 0

a = (qN/ε)(L − d)/(L − c)

With equal channel charge, the same extra field a exists between gate and channel, so

ΔV = a·c = (qNc/ε)(L − d)/(L − c)

For a very distant electrode this tends to qNc/ε: the channel depth replaces the trap depth. A nearer electrode collects some of the field lines and reduces the shift further. The formula holds for a channel of negligible thickness. In a channel of finite thickness the extra field also squeezes the electrons together, so the same density needs a higher interface potential, and the shift is larger and depends on the density. For a relative permittivity of 9 throughout, c = 20 nm, d = 40 nm and L = 220 nm, the formula gives 0.36 V, while the classical Poisson solution gives 0.41 V at threshold and 0.38 V at 5 × 10¹² cm⁻².

(b) The lost channel charge

Let n(V) be the channel density without traps. By part (a), the device with traps has the density n(V − ΔV), provided the traps stay filled. The loss at fixed gate voltage is

Δn = n(V) − n(V − ΔV)

If all added gate charge went into the channel at the interface and the surface potential stood still, n would rise by C/q per volt, and the loss would be CΔV/q = N. In fact part of each added volt raises the surface potential, so n rises more slowly and the loss is somewhat less than N.

The numerical solution at 4 V gives 6.91 × 10¹² cm⁻² without traps and 5.93 × 10¹² cm⁻² with them. The loss is 9.8 × 10¹¹ cm⁻², or 0.98 channel electrons per trapped electron. Relative to the trap-free channel it is

Δn/n = 9.81 × 10¹¹/6.91 × 10¹² = 14 %

The share is roughly ΔV divided by the gate voltage above threshold, 0.40/3.0 = 13 %, so it depends on where the threshold lies. A gate barrier of 0.5 V gives 12 %, and one of 1.5 V gives 17 %.

At small drain voltage and unchanged mobility, the conductance of the channel under the gate falls by the same 14 %. The drain current of the whole device falls by less if the resistance of the regions beside the gate is unchanged.

These densities come from classical electron statistics and are too high by roughly a tenth at 4 V. The electron gas is degenerate there, so the exclusion principle forces electrons into higher states, and quantum confinement moves them away from the interface. With both effects included, the loss is nearer 0.9 channel electrons per trapped electron, while the lost share stays at about 14 %. A setback of 1 nm in GaN acts like 0.9 nm of extra oxide and would lower the gate capacitance by about 4 %. It does not alter the shift at equal channel charge.

(c) The trapped charge after switching off

At threshold the trap level lies 0.474 eV below the Fermi level, and the equilibrium fraction of empty traps is about 10⁻⁸. This justifies the assumption of a full sheet in part (a). At a gate voltage of 0 V the level lies 0.76 eV above the Fermi level while the traps are full, and 0.40 eV above it once they are empty. The traps must therefore empty, and the remaining question is how fast.

An empty trap captures electrons at the rate σvn₃, where σ is the cross-section, v the thermal speed and n₃ the electron density per volume at the trap. Let e be the emission rate of a filled trap and f the filled fraction. In equilibrium, emission and capture balance:

e f = σvn₃(1 − f)

Let E_c, E_t and E_F be the conduction-band edge, the trap level and the Fermi level. For a trap with no extra degeneracy factor and a dilute electron gas,

(1 − f)/f = exp[(E_t − E_F)/kT]

n₃ = N_c exp[−(E_c − E_F)/kT]

Here N_c = 2(2πmkT/h²)^(3/2) is the effective density of states, m the electron mass in the band and h Planck's constant. Multiplying the two expressions removes E_F:

e = 1/τ = σvN_c exp(−E/kT), with E = E_c − E_t

With v = √(3kT/m) and m equal to 0.20 free-electron masses, the prefactor σvN_c is 5.9 × 10¹⁰ s⁻¹ at 300 K. The exponent is 0.60 eV/0.02585 eV = 23.2, so

τ = exp(23.2)/(5.9 × 10¹⁰ s⁻¹) ≈ 0.20 s

With the channel empty, recapture is negligible and dN/dt = −N/τ. The trapped density, and with it the equivalent shift, decays as exp(−t/τ). After 1 ms the exponent is only 0.005, and 0.400 V of the original 0.402 V remains. The emission time depends strongly on the trap depth: 0.10 eV more would lengthen τ by exp(0.10/0.02585), a factor of about 50.

Refilling is far faster. The balance equation gives the capture rate at threshold as e f/(1 − f), which is (1/0.205 s)/(1.1 × 10⁻⁸) ≈ 4 × 10⁸ s⁻¹, or a time of about 2 ns. This figure uses the classical electron density at the interface and is an order of magnitude only. Quantum confinement lowers the density at the interface itself by a factor of several tens, which for the same cross-section would give about 0.1 µs. A threshold measurement much slower than this, which also leaves the source time to supply the captured electrons, finds the sheet full again, however long the gate was off. In this model the decay describes the charge stored in the off state. It would appear as a changed threshold only in a reading too fast for the traps to refill completely. Below threshold the channel holds fewer electrons and capture is slower than the 2 ns found at threshold. A memory that survives a slow measurement needs traps that also capture slowly.

COMPARISON WITH A REAL DEVICE

The parameters are rough typical values for a recessed-gate GaN transistor with an aluminium oxide gate insulator. The permittivity depends on how the oxide was deposited; a value of 8 instead of 9 gives 0.45 V. Real interface traps are spread in energy, so their filling can change with gate voltage, which breaks the assumption of fixed charge. A 10 % change in the trapped density moves the shift by 40 mV. The oxide field at 4 V is 1.45 MV/cm in the classical solution, well below a rough breakdown field of 8 MV/cm. Tunnelling from trap to gate is negligible: for a band offset of 2.0 eV and a tunnelling mass of 0.3 free-electron masses, the semiclassical probability per attempt is about 10⁻⁴⁷. Traps beside the gate, which raise the access resistance and also contribute to current collapse, are outside this calculation.

Two geometric effects remain. The first is the finite length of the trapped region. Take a trap strip of length ℓ = 1000 nm under a metal plane that extends beyond it, and a point below the centre of the strip at the classical mean electron depth at threshold, s = 5.9 nm. A line of trapped charge of width dx at lateral distance x, with its image, contributes

dφ = −(qN dx/4πε) ln[(x² + B²)/(x² + A²)]

At large x the logarithm is approximately (B² − A²)/x². Integrating this over the missing parts, from ℓ/2 to infinity on both sides, gives 4(B² − A²)/ℓ. Multiplying by qN/4πε and dividing by qNd/ε gives the missing fraction:

(B² − A²)/(πdℓ) = (45.9² − 5.9²)/(π × 20 × 1000) = 3.3 %

This estimate uses the oxide permittivity everywhere; with 10 in the GaN it becomes 3.6 %. It also assumes that no electrode lies behind the channel. If the potential is held fixed 200 nm behind the interface, as in the numerical solution above, the influence of distant charges dies out much faster and the missing fraction is negligible.

The second effect is that the charge comes in single electrons, on average one per 100 nm². For independent random positions the variances add, so the variance of the local potential is N∫u² 2πr dr. Expanding the square, the integral needed is

∫₀^∞ [r/(r² + A²) + r/(r² + B²) − 2r/(√(r² + A²)√(r² + B²))] dr

An antiderivative is

½ ln(r² + A²) + ½ ln(r² + B²) − 2 ln[√(r² + A²) + √(r² + B²)]

It tends to −2 ln 2 at large r and equals ln(AB) − 2 ln(A + B) at r = 0. The difference is ln[(A + B)²/4AB], so the root-mean-square roughness is

δφ = (q/4πε) √{2πN ln[(A + B)²/4AB]}

At the same depth this is 38 mV, and 3000 random arrangements of traps also give 38 mV. Both use the oxide permittivity everywhere; a permittivity of 10 in the GaN lowers the roughness by about 4 %. At this classical depth the roughness is about 10 % of the mean shift and exceeds the thermal voltage of 26 mV. Quantum confinement moves the electrons to a mean depth of about 8 nm, where the formula gives about 34 mV. It holds for an empty channel; mobile electrons would screen part of it. The formula for ΔV describes the shift of the mean potential, while the local onset of conduction varies from place to place. Near threshold the electron density grows exponentially with the potential, so places of higher potential add more electrons than places of lower potential remove. A threshold defined by the mean density therefore shifts by somewhat less than the formula says, by roughly 20 to 25 mV if screening is neglected.

VARIATION 1: TRAPS SPREAD THROUGH A LAYER

The same number of electrons is spread evenly over the last 2 nm of the oxide. What is the shift?

A thin slice at depth x with volume density ρ(x) contains ρ dx electrons per area and contributes qxρ dx/ε. Poisson's equation is linear in the fixed charge, and the comparison is again made at equal channel density, so the slices add:

ΔV = (q/ε) ∫ xρ(x) dx = qN⟨x⟩/ε

Here ⟨x⟩ is the mean distance of the traps from the gate. For an even spread between 18 and 20 nm it is 19 nm, and

ΔV = 0.402 V × 19/20 = 0.382 V

The numerical Poisson solution for this layer also gives 0.382 V. Spreading the traps into the oxide lowers the shift by 5 %.

VARIATION 2: A HOT DEVICE

Repeat part (c) at 423 K, with the same trap depth and cross-section.

The speed v grows as T^(1/2) and N_c as T^(3/2), so the prefactor grows as T². Its ratio to the value at 300 K is (423/300)² = 1.99. The thermal energy is 0.03645 eV, and the exponent falls from 23.2 to 16.5, a change of 6.75. Hence

τ = 0.205 s × exp(−6.75)/1.99 = 1.2 × 10⁻⁴ s

After 1 ms the remaining equivalent shift is

0.402 V × exp(−1.0/0.121) ≈ 0.1 mV

At 300 K the sheet is still almost full after 1 ms; at 423 K it is almost empty. Temperature enters here through the number of filled traps. For a given trapped charge, qNd/ε contains no temperature apart from any change in the permittivity. The values used in this sheet are listed in the numerical output below.

Computed results

```
Trap sheet density: 1.0e+12 cm^-2
Distance from gate: 20 nm
Relative permittivity, oxide: 9.0; GaN: 10.0
Elementary charge: 1.6022e-19 C
Vacuum permittivity: 8.8542e-12 F/m
Trap charge per area: 0.1602 uC/cm2 (magnitude)
Gate-to-sheet capacitance: 0.3984 uF/cm2
Field change between gate and sheet: 0.2011 MV/cm
Threshold shift, formula: +0.4021 V = +402.1 mV
Gate barrier: 1.0 V; back Fermi depth: 1.0 V
GaN thickness: 200 nm; mass: 0.20 m_e
Threshold channel density: 1.0e+10 cm^-2
Threshold without traps, Poisson: 0.9751 V
Threshold with traps, Poisson: 1.3773 V
Shift, Poisson, at threshold: 0.4021 V
Shift, Poisson, at 1e+12 cm^-2: 0.4021 V
Shift, Poisson, sheet at 10 nm: 0.2011 V
Shift, traps spread over last 2 nm: 0.3820 V
Mean electron depth below interface at threshold: 5.86 nm
Image-charge mean at that depth: 0.4021 V (magnitude)
Image-charge mean 15 nm below sheet: 0.4021 V (magnitude)
Trap depth below conduction band: 0.60 eV
Trap level minus Fermi level at threshold: -0.474 eV
Empty trap fraction at threshold: 1.1e-08
Trap minus Fermi level at 0 V, traps empty: 0.400 eV
Trap minus Fermi level at 0 V, traps full: 0.762 eV
Channel density at 4 V, no traps: 6.910e+12 cm^-2
Channel density at 4 V, traps: 5.929e+12 cm^-2
Channel density lost: 9.814e+11 cm^-2
Relative channel charge loss: 14.2 %
Shift if oxide permittivity is 8: 0.4524 V
Trap strip length: 1000 nm
Shift deficit at strip centre: 3.3 %
Local roughness, formula: 38.3 mV rms
Local roughness, random traps: 38.1 mV rms
Thermal voltage at 300 K: 25.85 mV
Capture cross-section: 1.0e-15 cm2
Emission time at 300 K: 2.049e-01 s
Emission time at 423 K: 1.208e-04 s
Shift left after 1 ms off, 300 K: 0.4002 V
Shift left after 1 ms off, 423 K: 1.02e-04 V
Oxide field at 4 V gate: 1.45 MV/cm
Rough oxide breakdown field: 8 MV/cm
Oxide band offset: 2.0 eV; mass: 0.3 m_e
log10 of trap-to-gate tunnelling probability: -47
```
